# Voltage Shift of a Lithiated Silicon Film under Biaxial Compression: a numerical check

```python
"""
Result under test: a film under equal biaxial stress sigma (tension positive)
has its equilibrium voltage against stress-free Li metal shifted by
    dU = (2/3) * omega * sigma / F      (first order, fixed composition).
omega: partial molar volume of Li; F: Faraday constant; x: Li per Si.
The independent road is numerical differentiation of a finite-strain free
energy per mole of Si. L, p: total and plastic logarithmic strains (3 axes);
share: fractions of the logarithmic insertion strain along the 3 axes.
SI units inside the program; axis 3 is the film normal.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq, fsolve

F = physical_constants["Faraday constant"][0]
omega = 9e-6
sigma = -1e9
x0 = 2.0
V_host = 12e-6
nu = 0.25
E_host, E_slope = 90e9, -13e9
U_start, U_slope = 0.50, -0.12
ISO = np.ones(3) / 3
BIAX = np.array([1.0, 1.0, 0.0])


def young(x):
    return E_host + E_slope * x


def free_volume(x):
    return V_host + omega * x


def energy_density(e, x):
    return young(x) / (2 * (1 + nu)) * (
        np.sum(e**2) + nu / (1 - 2 * nu) * np.sum(e)**2)


def kirchhoff(e, x):
    return young(x) / (1 + nu) * (e + nu / (1 - 2 * nu) * np.sum(e))


def free_energy(x, L, p, share=ISO):
    e = L - p - share * np.log(free_volume(x) / V_host)
    chemical = -F * (U_start * x + U_slope * x**2 / 2)
    return chemical + free_volume(x) * energy_density(e, x)


def elastic_strain(x, stress):
    e = np.zeros(3)
    for _ in range(60):
        tau = stress * np.exp(np.sum(e))
        e = ((1 + nu) * tau - nu * np.sum(tau)) / young(x)
    return e


def film_state(x, stress, share=ISO):
    """Strains of a film with fixed in-plane size and given Cauchy stress."""
    e = elastic_strain(x, stress)
    insertion = share * np.log(free_volume(x) / V_host)
    p = -insertion - e
    p[2] = -p[0] - p[1]
    L = e + p + insertion
    return L, p, e


def mu_numeric(x, stress, share=ISO, h=1e-4):
    L, p, _ = film_state(x, stress, share)
    return (free_energy(x + h, L, p, share)
            - free_energy(x - h, L, p, share)) / (2 * h)


def voltage(x, stress, share=ISO):
    return -mu_numeric(x, stress, share) / F


stress = sigma * BIAX
L, p, e = film_state(x0, stress)
Vs = free_volume(x0)

# The Cauchy stress follows from work per current volume.
current_volume = V_host * np.exp(np.sum(L))
for i in range(3):
    step = np.zeros(3)
    step[i] = 1e-5
    slope = (free_energy(x0, L + step, p)
             - free_energy(x0, L - step, p)) / 2e-5
    assert abs(slope / current_volume - stress[i]) < 1e4

# First-order law for different stress states and insertion shares.
skew = np.array([0.30, 0.30, 0.40])
for direction in ([1, 1, 0], [0, 0, 1], [1, 1, 1], [1, -1, 0], [1, 0, 0]):
    direction = np.array(direction, float)
    for share in (ISO, skew):
        s = 1e6
        response = (mu_numeric(x0, s * direction, share)
                    - mu_numeric(x0, -s * direction, share)) / (2 * s)
        assert abs(response + omega * np.dot(share, direction)) < 1e-4 * omega

# Main result against the full finite-strain model.
dmu_linear = -2 / 3 * omega * sigma
dU_linear = -dmu_linear / F
U_free = voltage(x0, np.zeros(3))
U_pressed = voltage(x0, stress)
dU_full = U_pressed - U_free
assert dU_linear < 0 and abs(dU_linear + 0.062) < 0.0005
assert abs(dU_full - dU_linear) < 0.02 * abs(dU_linear)

# Separate second-order contributions, compared with the numerical remainder.
w = energy_density(e, x0)
J_elastic = np.exp(np.sum(e))
dU_volume = 2 / 3 * omega * sigma * (J_elastic - 1) / F
dU_stored = -omega * w / F
dU_soft = -Vs * w * E_slope / young(x0) / F
remainder = dU_full - dU_linear
assert abs(dU_volume + dU_stored + dU_soft - remainder) < 1e-7
half_remainder = (voltage(x0, stress / 2) - U_free) - dU_linear / 2
assert abs(remainder / half_remainder - 4) < 0.4

# Chemical potential at fixed loads, with the film free to relax elastically.
loads = current_volume * stress / np.exp(L)


def load_potential(x):
    def imbalance(trial):
        strain = trial - p - ISO * np.log(free_volume(x) / V_host)
        return (free_volume(x) * kirchhoff(strain, x)
                - loads * np.exp(trial)) / 1e6
    relaxed, _, flag, message = fsolve(imbalance, L, xtol=1e-12,
                                       full_output=True)
    assert np.max(np.abs(imbalance(relaxed))) < 1e-8, message
    return free_energy(x, relaxed, p) - np.sum(loads * np.exp(relaxed))


h = 1e-3
mu_loads = (load_potential(x0 + h) - load_potential(x0 - h)) / (2 * h)
mu_strain = mu_numeric(x0, stress)
assert abs(mu_loads - mu_strain) < 0.05

# Energy balance while the film flows at constant stress on a rigid substrate.
La, pa, _ = film_state(x0 - h, stress)
Lb, pb, _ = film_state(x0 + h, stress)
stored_rate = (free_energy(x0 + h, Lb, pb)
               - free_energy(x0 - h, La, pa)) / (2 * h)
dissipation = Vs * np.dot(kirchhoff(e, x0), (pb - pa) / (2 * h))
assert dissipation > 0
assert abs(stored_rate + dissipation - mu_strain) < 0.05
assert abs(dissipation / dmu_linear - 1) < 0.05
gap = voltage(x0, -stress) - U_pressed
assert abs(gap / (2 * abs(dU_linear)) - 1) < 0.01

# Composition difference at equal voltage between a film filled under constant
# stress sigma and a stress-free film. A bonded film that loses Li at held
# voltage unloads elastically instead, and its x changes much less.
x_held = brentq(lambda x: voltage(x, stress) - U_free, 0.5, x0)
dx_linear = dU_linear / abs(U_slope)
assert abs((x_held - x0) - dx_linear) < 0.02

# Sizes of uncertainties outside the isotropic, given-volume model.
dU_skew = omega * np.dot(skew, stress) / F
dU_omega = 2 / 3 * 1e-6 * abs(sigma) / F
V_metal, stack_pressure = 13e-6, 1e6
dU_metal = V_metal * stack_pressure / F
dU_hydro = omega * sigma / F


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Biaxial stress", sigma / 1e9, "GPa")
show("Partial molar volume of Li", omega * 1e6, "cm3/mol")
show("Faraday constant", F, "C/mol")
show("Mean stress", np.mean(stress) / 1e9, "GPa", 4)
show("Linear chemical potential rise", dmu_linear / 1e3, "kJ/mol", 3)
show("Linear voltage shift", dU_linear * 1e3, "mV")
show("Linear shift if 1 GPa were hydrostatic", dU_hydro * 1e3, "mV")
show("Composition x in Li_xSi", x0, "Li per Si")
show("Host volume (rough)", V_host * 1e6, "cm3/mol Si")
show("Stress-free volume at x", Vs * 1e6, "cm3/mol Si")
show("Young's modulus at x (rough)", young(x0) / 1e9, "GPa")
show("Modulus slope (rough)", E_slope / 1e9, "GPa per x")
show("Poisson ratio (rough)", nu, "(no unit)")
show("In-plane elastic strain", e[0] * 100, "%", 3)
show("Elastic volume strain", (J_elastic - 1) * 100, "%", 3)
show("Elastic energy density", w / 1e6, "MJ/m3")
show("Stress-free voltage (rough model)", U_free * 1e3, "mV")
show("Voltage under stress, full model", U_pressed * 1e3, "mV")
show("Voltage shift, full model", dU_full * 1e3, "mV")
show("Correction: elastic volume", dU_volume * 1e3, "mV", 3)
show("Correction: stored energy", dU_stored * 1e3, "mV", 3)
show("Correction: softening", dU_soft * 1e3, "mV", 3)
show("Sum of corrections", remainder * 1e3, "mV", 3)
show("Remainder ratio, full/half stress", remainder / half_remainder,
     "(no unit)", 3)
show("Fixed-load minus fixed-strain mu (numerical error)", mu_loads - mu_strain, "J/mol", 5)
show("Plastic dissipation / F", dissipation / F * 1e3, "mV")
show("Gap, +1 GPa minus -1 GPa", gap * 1e3, "mV")
show("Voltage-curve slope (rough)", U_slope * 1e3, "mV per x")
show("Change of x at held voltage and stress, full", x_held - x0, "Li per Si", 3)
show("Change of x at held voltage and stress, linear", dx_linear, "Li per Si", 3)
show("Each in-plane share, skew case", skew[0], "(no unit)")
show("Linear shift, skew case", dU_skew * 1e3, "mV")
show("Effect of 1 cm3/mol in omega", dU_omega * 1e3, "mV")
show("Li metal molar volume (rough)", V_metal * 1e6, "cm3/mol")
show("Stack pressure on Li metal", stack_pressure / 1e6, "MPa")
show("Voltage rise from pressed Li metal", dU_metal * 1e3, "mV", 3)
print("ALL CHECKS PASSED")
```

It prints:

```
Biaxial stress: -1.00 GPa
Partial molar volume of Li: 9.00 cm3/mol
Faraday constant: 96485.33 C/mol
Mean stress: -0.6667 GPa
Linear chemical potential rise: 6.000 kJ/mol
Linear voltage shift: -62.19 mV
Linear shift if 1 GPa were hydrostatic: -93.28 mV
Composition x in Li_xSi: 2.00 Li per Si
Host volume (rough): 12.00 cm3/mol Si
Stress-free volume at x: 30.00 cm3/mol Si
Young's modulus at x (rough): 64.00 GPa
Modulus slope (rough): -13.00 GPa per x
Poisson ratio (rough): 0.25 (no unit)
In-plane elastic strain: -1.154 %
Elastic volume strain: -1.527 %
Elastic energy density: 11.36 MJ/m3
Stress-free voltage (rough model): 260.00 mV
Voltage under stress, full model: 198.42 mV
Voltage shift, full model: -61.58 mV
Correction: elastic volume: 0.949 mV
Correction: stored energy: -1.060 mV
Correction: softening: 0.718 mV
Sum of corrections: 0.607 mV
Remainder ratio, full/half stress: 3.963 (no unit)
Fixed-load minus fixed-strain mu (numerical error): 0.00022 J/mol
Plastic dissipation / F: 59.82 mV
Gap, +1 GPa minus -1 GPa: 124.39 mV
Voltage-curve slope (rough): -120.00 mV per x
Change of x at held voltage and stress, full: -0.515 Li per Si
Change of x at held voltage and stress, linear: -0.518 Li per Si
Each in-plane share, skew case: 0.30 (no unit)
Linear shift, skew case: -55.97 mV
Effect of 1 cm3/mol in omega: 6.91 mV
Li metal molar volume (rough): 13.00 cm3/mol
Stack pressure on Li metal: 1.00 MPa
Voltage rise from pressed Li metal: 0.135 mV
ALL CHECKS PASSED
```
